# Exchange striction and the up-up-down-down threshold in an Ising chain: a program that tests the result

```python
"""
Fixed-length Ising chain with harmonic exchange striction.

Energy = sum_i [ -(J - a*d_i) s_i s_{i+1} + J2 s_i s_{i+2} + k*d_i**2/2 ]
s_i = +1 or -1; d_i = u_{i+1} - u_i is the change of bond length i;
J = |J1|; a = loss of J per unit bond length; k = bond stiffness;
W = a**2/(2k). The ring has fixed total length.

Results under test:
 * ferromagnet (F) and up-up-down-down (uudd) cross at J2 = J/2 - W/2;
 * this is the true transition for four sites, or if each two-bond
   cell has fixed length;
 * in a long chain with only total length fixed, F ends at J/2 - W,
   uudd begins at J/2, and mixed states lie between.
Spin states are enumerated and the spring equations solved numerically.
Energies are in eV and lengths in angstrom.
"""
import numpy as np
from scipy import constants
from scipy.optimize import minimize_scalar

J = 0.002
a = 0.02
k = 4.0
W = a**2 / (2 * k)
crossing = J / 2 - W / 2


def relax(spins, hold_alternate=False, j2_slope=0.0):
    """Return A, C, u, where the relaxed total energy is A + J2*C.

    j2_slope is the loss of J2 per unit second-neighbour distance.
    """
    spins = np.atleast_2d(spins).astype(float)
    n_sites = spins.shape[1]
    near = spins * np.roll(spins, -1, axis=1)
    second = spins * np.roll(spins, -2, axis=1)
    difference = np.roll(np.eye(n_sites), 1, axis=1) - np.eye(n_sites)
    free = np.arange(1, n_sites, 2) if hold_alternate else np.arange(n_sites)
    to_bonds = difference[:, free]
    slope = a * near - j2_slope * (second + np.roll(second, 1, axis=1))
    stiffness = k * to_bonds.T @ to_bonds
    u_free = -(slope @ to_bonds) @ np.linalg.pinv(stiffness, hermitian=True)
    d = u_free @ to_bonds.T
    fixed_part = np.sum(-J * near + slope * d + k * d**2 / 2, axis=1)
    u = np.zeros_like(spins)
    u[:, free] = u_free
    return fixed_part, np.sum(second, axis=1), u


def all_spins(n_sites):
    numbers = np.arange(2**n_sites)[:, None]
    return 2 * ((numbers >> np.arange(n_sites)) & 1) - 1


def boundaries(n_sites, **options):
    """J2 where F stops, and where uudd starts, being a ground state."""
    A, C, _ = relax(all_spins(n_sites), **options)
    A_ferro = A[-1]
    A_uudd = A[np.argmin(C)]
    not_top = C < n_sites - 0.5
    not_bottom = C > -n_sites + 0.5
    ferro_end = np.min((A[not_top] - A_ferro) / (n_sites - C[not_top]))
    uudd_start = np.max((A_uudd - A[not_bottom]) / (C[not_bottom] + n_sites))
    return ferro_end, uudd_start


def spins_from_reversed_bonds(n_sites, positions):
    bonds = np.ones(n_sites)
    bonds[positions] = -1
    assert np.prod(bonds) == 1
    return np.concatenate(([1.0], np.cumprod(bonds[:-1])))


def cell_dipole(u):
    """Dipole per two-site cell for charges +e, -e, in e*angstrom."""
    u = np.ravel(u)
    return np.sum((-1.0)**np.arange(u.size) * u) / (u.size / 2)


print(f"J = |J1|: {J:.4f} eV")
print(f"exchange slope a: {a:.3f} eV/angstrom")
print(f"bond stiffness k: {k:.1f} eV/angstrom^2")
print(f"striction energy W: {W:.3e} eV per site")
print(f"rigid-chain threshold J/2: {J/2:.6f} eV")

# Direct comparison of the two named states.
pattern = np.tile([1, 1, -1, -1], 4)
A_f, C_f, _ = relax(np.ones(16))
A_u, C_u, u_uudd = relax(pattern)
direct = ((A_u - A_f) / (C_f - C_u))[0]
assert abs(direct - crossing) < 1e-12
gain = (A_u[0] / 16)
assert abs(gain + W) < 1e-12
print(f"F-uudd crossing: {direct:.6f} eV")
print(f"lowering of crossing: {J/2-direct:.3e} eV")
print(f"relative lowering: {100*(J/2-direct)/(J/2):.2f} percent")

# The same crossing from parameters converted to atomic units.
hartree = constants.physical_constants["Hartree energy in eV"][0]
bohr = constants.physical_constants["Bohr radius"][0] / constants.angstrom
J_au, a_au, k_au = J / hartree, a * bohr / hartree, k * bohr**2 / hartree
crossing_au = J_au / 2 - a_au**2 / (4 * k_au)
assert abs(crossing_au * hartree - direct) < 1e-12
print(f"F-uudd crossing: {crossing_au:.4e} hartree")

# Exhaustive ground-state search with only the total length fixed.
for n in (4, 8, 12, 16):
    ferro_end, uudd_start = boundaries(n)
    assert abs(ferro_end - (J / 2 - W + 2 * W / n)) < 1e-12
    assert abs(uudd_start - (J / 2 - 2 * W / n)) < 1e-12
    print(f"N={n}: F ends {ferro_end:.7f} eV, uudd starts {uudd_start:.7f} eV")
print(f"long-chain F limit J/2-W: {J/2-W:.6f} eV")

# Exhaustive search with every two-bond cell fixed in length.
for n in (8, 12, 16):
    ferro_end, uudd_start = boundaries(n, hold_alternate=True)
    assert abs(ferro_end - crossing) < 1e-12
    assert abs(uudd_start - crossing) < 1e-12
    print(f"fixed cells N={n}: F ends {ferro_end:.7f} eV, "
          f"uudd starts {uudd_start:.7f} eV")

# Long ring: best density of separated reversed bonds.
n_long = 400
counts = np.arange(0, n_long // 2 + 1, 2)
states = np.array([spins_from_reversed_bonds(
    n_long, (np.arange(c) * n_long) // max(c, 1)) for c in counts])
A_long, C_long, _ = relax(states)
for fraction in (0.75, 0.50, 0.25):
    J2 = J / 2 - fraction * W
    energy = (A_long + J2 * C_long) / n_long
    best = np.argmin(energy)
    mean_bond = 1 - 2 * counts[best] / n_long
    assert abs(mean_bond - (J - 2 * J2) / (2 * W)) < 1e-10
    formula = -J2 - W - (J - 2 * J2)**2 / (4 * W)
    assert abs(energy[best] - formula) < 1e-12
    print(f"N=400, J2={J2:.7f} eV: best mean bond {mean_bond:.3f}")
    if fraction == 0.50:
        below = energy[0] - energy[best]
        assert abs(energy[0] - energy[-1]) < 1e-12
        assert abs(below - W / 4) < 1e-12
        print(f"mixed state below F and uudd by {below:.3e} eV per site")

# Displacements and electric dipoles.
d_uudd = np.roll(u_uudd[0], -1) - u_uudd[0]
near_uudd = pattern * np.roll(pattern, -1)
assert np.allclose(d_uudd, -a / k * near_uudd, atol=1e-12)
dipole = cell_dipole(u_uudd)
dipole_shifted = cell_dipole(relax(np.roll(pattern, 1))[2])
dipole_flipped = cell_dipole(relax(-pattern)[2])
assert abs(abs(dipole) - a / k) < 1e-12
assert abs(dipole_shifted + dipole) < 1e-12
assert abs(dipole_flipped - dipole) < 1e-12
print(f"uudd parallel-spin bond change: {d_uudd[0]:.4f} angstrom")
print(f"uudd opposite-spin bond change: {d_uudd[1]:.4f} angstrom")
print(f"uudd dipole per two-site cell: {dipole:.4f} e angstrom")
print(f"dipole after one-site shift: {dipole_shifted:.4f} e angstrom")
print(f"dipole after spin flip: {dipole_flipped:.4f} e angstrom")
same_side = spins_from_reversed_bonds(16, [0, 4, 8, 12])
both_sides = spins_from_reversed_bonds(16, [0, 3, 8, 11])
A_same, C_same, u_same = relax(same_side)
A_both, C_both, u_both = relax(both_sides)
assert abs(A_same[0] - A_both[0]) < 1e-12
assert C_same[0] == C_both[0]
p_same, p_both = abs(cell_dipole(u_same)), abs(cell_dipole(u_both))
assert abs(p_same - a / (2 * k)) < 1e-12 and p_both < 1e-12
print(f"mixed state, polar order: |dipole| {p_same:.4f} e angstrom")
print(f"mixed state, nonpolar order: |dipole| {p_both:.4f} e angstrom")

# Neglected length dependence of J2.
slope2 = 0.004
A_f2, C_f2, _ = relax(np.ones(16), j2_slope=slope2)
A_u2, C_u2, _ = relax(pattern, j2_slope=slope2)
direct2 = ((A_u2 - A_f2) / (C_f2 - C_u2))[0]
assert abs(direct2 - crossing) < 1e-12
end2, start2 = boundaries(16, j2_slope=slope2)
assert end2 <= direct2 + 1e-12 and start2 >= direct2 - 1e-12
print(f"J2 slope in sensitivity test: {slope2:.3f} eV/angstrom")
print(f"with J2 slope: F-uudd crossing {direct2:.7f} eV")
print(f"with J2 slope, N=16: F ends {end2:.7f} eV, "
      f"uudd starts {start2:.7f} eV")

# Neglected curvature: J1 falls exponentially with bond length.
# Static lattice only: this curvature also makes the zero-point energy
# depend on the spins, which can move the crossing by more than W/2.
decay = a / J


def curved_energy(d):
    return (-J * np.exp(decay * d) + J * np.exp(-decay * d)) / 2 + k*d**2/2


curved = minimize_scalar(curved_energy, bounds=(0, 0.02), method="bounded",
                         options={"xatol": 1e-11})
curved_crossing = (J + curved.fun) / 2
assert abs(curved_crossing - crossing) < 0.01 * W
print(f"static lattice: exponential J1 shifts crossing by {curved_crossing-crossing:.2e} eV")

# A linear force displaces an oscillator and keeps its zero-point energy.
levels = 60
lower = np.diag(np.sqrt(np.arange(1, levels)), 1)
position = (lower + lower.T) / np.sqrt(2)
force = 0.3
oscillator = np.diag(np.arange(levels) + 0.5) + force * position
quantum_shift = np.linalg.eigvalsh(oscillator)[0] - 0.5
assert abs(quantum_shift + force**2 / 2) < 1e-10
print(f"oscillator test, force {force:.1f} a.u.: "
      f"shift {quantum_shift:.6f} hartree")

kelvin = W * constants.e / constants.k
print(f"temperature scale W/k_B: {kelvin:.3f} K")
print("tests ok")
```

It prints:

```
J = |J1|: 0.0020 eV
exchange slope a: 0.020 eV/angstrom
bond stiffness k: 4.0 eV/angstrom^2
striction energy W: 5.000e-05 eV per site
rigid-chain threshold J/2: 0.001000 eV
F-uudd crossing: 0.000975 eV
lowering of crossing: 2.500e-05 eV
relative lowering: 2.50 percent
F-uudd crossing: 3.5831e-05 hartree
N=4: F ends 0.0009750 eV, uudd starts 0.0009750 eV
N=8: F ends 0.0009625 eV, uudd starts 0.0009875 eV
N=12: F ends 0.0009583 eV, uudd starts 0.0009917 eV
N=16: F ends 0.0009562 eV, uudd starts 0.0009938 eV
long-chain F limit J/2-W: 0.000950 eV
fixed cells N=8: F ends 0.0009750 eV, uudd starts 0.0009750 eV
fixed cells N=12: F ends 0.0009750 eV, uudd starts 0.0009750 eV
fixed cells N=16: F ends 0.0009750 eV, uudd starts 0.0009750 eV
N=400, J2=0.0009625 eV: best mean bond 0.750
N=400, J2=0.0009750 eV: best mean bond 0.500
mixed state below F and uudd by 1.250e-05 eV per site
N=400, J2=0.0009875 eV: best mean bond 0.250
uudd parallel-spin bond change: -0.0050 angstrom
uudd opposite-spin bond change: 0.0050 angstrom
uudd dipole per two-site cell: 0.0050 e angstrom
dipole after one-site shift: -0.0050 e angstrom
dipole after spin flip: 0.0050 e angstrom
mixed state, polar order: |dipole| 0.0025 e angstrom
mixed state, nonpolar order: |dipole| 0.0000 e angstrom
J2 slope in sensitivity test: 0.004 eV/angstrom
with J2 slope: F-uudd crossing 0.0009750 eV
with J2 slope, N=16: F ends 0.0009750 eV, uudd starts 0.0009750 eV
static lattice: exponential J1 shifts crossing by -2.09e-08 eV
oscillator test, force 0.3 a.u.: shift -0.045000 hartree
temperature scale W/k_B: 0.580 K
tests ok
```
